\section*{How a gap error corrupts the GaAs conduction-electron g factor}

\section{Problem}

The conduction band of GaAs has its minimum at the zone centre, where the state is s-like. Below it, across the gap $E_g$, lies a p-like valence quartet, and a further spin-orbit splitting $\Delta$ below that lies a doublet. A magnetic field mixes these states into the conduction state and changes its g factor. A local-density (LDA) calculation gives too small a gap, which a GW calculation largely repairs.

Use these rough typical values for GaAs at low temperature:
\[
\Delta=0.34\ \mathrm{eV},\qquad E_P=\frac{2m_0P^2}{\hbar^2}=29\ \mathrm{eV},
\]
where $P$ is the velocity matrix element between the s and p states, in the units of a $\mathbf k\cdot\mathbf p$ coupling (energy times length). Take an LDA-sized gap of $0.30$ eV and a quasiparticle gap of $1.52$ eV. Both are inputs here, not results of an electronic-structure calculation. Hold $E_P$ and $\Delta$ fixed when the gap is changed.

\begin{enumerate}
\item Estimate by scaling how the band correction to $g$ depends on the gap.
\item Derive $g$ at the band edge, to first order in the field, and evaluate it for both gaps.
\item How accurately must the gap be known to fix $g$ to $0.05$, and at what gap does $g$ change sign?
\end{enumerate}

The electron charge is $-e$, the free-electron value is $g_0=+2.0023$, and the sign of $g$ is defined by $E_\uparrow-E_\downarrow=g\mu_BB$, with $\mu_B=e\hbar/2m_0$.

\section{First estimate by scaling}

The correction arises in second order: the electron makes a virtual transition to a valence state and returns. Each path contributes a dimensionless number of order $E_P$ divided by an energy denominator, $E_g$ for the quartet and $E_g+\Delta$ for the doublet. If $\Delta=0$, nothing in the band Hamiltonian couples spin to orbital motion, so the correction must vanish. The two contributions therefore enter with opposite signs and equal weights:
\begin{equation}
|g-g_0|\sim E_P\left(\frac1{E_g}-\frac1{E_g+\Delta}\right)
\sim
\begin{cases}
E_P\Delta/E_g^2, & \Delta\ll E_g,\\
E_P/E_g, & E_g\ll\Delta .
\end{cases}
\label{eq:scaling}
\end{equation}

For the quasiparticle gap, $\Delta/E_g=0.22$, and the first limit gives $29\times0.34/1.52^2\approx4.3$. For the LDA gap, $E_g/\Delta=0.88$. This is a crossover case, but the second limit is the nearer one and gives $29/0.30\approx97$. The correction should thus grow by a factor of roughly 23 when the gap is reduced about fivefold.

The estimate fixes neither the sign nor the numerical prefactor. With the quasiparticle gap the correction is comparable to $g_0$, so even the sign of $g$ remains open.

\section{Solution in the eight-band model}

\subsection{Hamiltonian}

In a field $\mathbf B=\nabla\times\mathbf A$ the wave vector becomes the operator $\hbar\mathbf k=\mathbf p+e\mathbf A$. Its components do not commute:
\begin{equation}
[k_x,k_y]=\frac{e}{\hbar^2}\bigl([p_x,A_y]+[A_x,p_y]\bigr)
=-\frac{ie}{\hbar}(\partial_xA_y-\partial_yA_x)
=-\frac{ie}{\hbar}B_z .
\label{eq:comm}
\end{equation}
The cyclic relations give $\mathbf k\times\mathbf k=-(ie/\hbar)\mathbf B$.

Let $\mathbf L$ be the unit angular momentum in the basis $X,Y,Z$, with $(L_l)_{ij}=-i\epsilon_{lij}$. Since $\mathbf J=\mathbf L+\boldsymbol\sigma/2$,
\[
\mathbf L\cdot\boldsymbol\sigma=J(J+1)-2-\tfrac34,
\]
which is $1$ for $J=3/2$ and $-2$ for $J=1/2$. With energies measured from the quartet, the valence Hamiltonian and its projectors are
\begin{equation}
H_v=\frac{\Delta}{3}(\mathbf L\cdot\boldsymbol\sigma-1),\qquad
\Pi_{3/2}=\frac{2+\mathbf L\cdot\boldsymbol\sigma}{3},\qquad
\Pi_{1/2}=\frac{1-\mathbf L\cdot\boldsymbol\sigma}{3}.
\end{equation}
The eigenvalues of $H_v$ are $0$ and $-\Delta$, as required.

\subsection{Elimination of the valence states}

Put the energy zero at the conduction edge. Let $\psi$ be the conduction spinor and $\phi_j$ the valence amplitudes. With the couplings $\langle S|H|j\rangle=iPk_j$ and $\langle j|H|S\rangle=-iPk_j$,
\begin{align}
E\psi&=\left(\frac{\hbar^2k^2}{2m_0}+\frac{g_0\mu_B}{2}\boldsymbol\sigma\cdot\mathbf B\right)\psi+iP\sum_jk_j\phi_j,\\
0&\simeq-iPk_i\psi-\sum_j(E_g-H_v)_{ij}\phi_j .
\end{align}
In the second line $E$ and the free-electron terms have been dropped beside $E_g$. For the lowest Landau level they are proportional to $B$. The coupling term they would modify is itself proportional to $B$, so the omission affects the energy at order $B^2$ and leaves the zero-field $g$ unchanged.

Solving for $\phi$ gives $\phi_i=-iP\sum_jG_{ij}k_j\psi$, where
\begin{equation}
G=(E_g-H_v)^{-1}=\frac{\Pi_{3/2}}{E_g}+\frac{\Pi_{1/2}}{E_g+\Delta}
=a+b\,\mathbf L\cdot\boldsymbol\sigma .
\end{equation}
Inserting the projectors and collecting terms,
\begin{equation}
a=\frac13\left(\frac2{E_g}+\frac1{E_g+\Delta}\right),\qquad
b=\frac13\left(\frac1{E_g}-\frac1{E_g+\Delta}\right)=\frac{\Delta}{3E_g(E_g+\Delta)} .
\end{equation}
Because $(iP)(-iP)=P^2$, the conduction spinor acquires the extra energy operator
\begin{align}
P^2\sum_{ij}k_iG_{ij}k_j
&=P^2a\,k^2+P^2b\sum_{lij}(-i\epsilon_{lij})k_ik_j\sigma_l\nonumber\\
&=P^2a\,k^2-iP^2b\,(\mathbf k\times\mathbf k)\cdot\boldsymbol\sigma\nonumber\\
&=P^2a\,k^2-\frac{e}{\hbar}P^2b\,\boldsymbol\sigma\cdot\mathbf B .
\end{align}

Now substitute $P^2=\hbar^2E_P/2m_0$. The first term adds to $\hbar^2k^2/2m_0$ and gives the mass,
\begin{equation}
\frac{m_0}{m^*}=1+\frac{E_P}{3}\left(\frac2{E_g}+\frac1{E_g+\Delta}\right).
\label{eq:mass}
\end{equation}
The second is $-\mu_BE_Pb\,\boldsymbol\sigma\cdot\mathbf B$. Adding it to the free Zeeman term gives $g/2=g_0/2-E_Pb$, which is the Roth formula:
\begin{equation}
\boxed{\,g=g_0-\frac23\,\frac{E_P\Delta}{E_g(E_g+\Delta)}\,}
\label{eq:roth}
\end{equation}

\subsection{The two gaps}

The common numerator is $2E_P\Delta/3=6.573\ \mathrm{eV}^2$. Hence
\begin{align}
g_{\rm QP}&=2.002-\frac{6.573}{1.52\times1.86}=2.002-2.325=-0.32,\\
g_{\rm LDA}&=2.002-\frac{6.573}{0.30\times0.64}=2.002-34.24=-32.2 .
\end{align}
At 1 T the signed Zeeman splittings are $-0.019$ meV and $-1.87$ meV. The masses from Eq.~\eqref{eq:mass} are $0.053\,m_0$ and $0.012\,m_0$. The gap error thus changes the mass by a factor of about four, but $g$ by a factor of about 100.

The elimination was tested by diagonalizing the eight-band Hamiltonian with ladder operators at 0.02 and 0.04 T and extrapolating the splitting of the lowest conduction Landau level to zero field. This gave $g=-0.3227$ and $-32.2337$, against $-0.3227$ and $-32.2338$ from Eq.~\eqref{eq:roth}.

\subsection{Required accuracy and change of sign}

Write $C=g_0-g$. Since $\ln C=\text{const}-\ln E_g-\ln(E_g+\Delta)$,
\begin{equation}
\frac{dg}{dE_g}=C\left(\frac1{E_g}+\frac1{E_g+\Delta}\right),\qquad
\frac{d\ln C}{d\ln E_g}=-1-\frac{E_g}{E_g+\Delta}.
\label{eq:slope}
\end{equation}
At the quasiparticle gap the slope is $2.78$ per eV. An accuracy of $0.05$ in $g$ therefore requires the gap to within $0.05/2.78\ \mathrm{eV}\approx18$ meV, with $E_P$ and $\Delta$ taken as known. A gap error of $-0.1$ eV gives $g=-0.63$, and one of $+0.1$ eV gives $-0.07$. An error of 0.1 eV, about 7\% of the gap, thus shifts $g$ by an amount comparable to $|g|$ itself.

Setting $g=0$ in Eq.~\eqref{eq:roth} gives $E_g^2+\Delta E_g=2E_P\Delta/3g_0$, whose positive root is
\begin{equation}
E_g=-\frac\Delta2+\sqrt{\frac{\Delta^2}{4}+\frac{2E_P\Delta}{3g_0}}=1.65\ \mathrm{eV}.
\end{equation}
This lies 130 meV above the quasiparticle gap. Within this model, a larger overestimate of the gap reverses the sign of $g$. The upper conduction set considered in the last section lowers $g$ and moves the crossing to about 1.69 eV.

\section{Comparison of estimate and solution}

The scaling estimates of $|g-g_0|$ were 4.3 and 97; the solution gives 2.3 and 34. Dividing the correction $|g-g_0|$ from Eq.~\eqref{eq:roth} by the limits in Eq.~\eqref{eq:scaling} shows where the differences come from:
\begin{align}
\text{QP:}\quad &\frac23\,\frac{E_g}{E_g+\Delta}=\frac23\times\frac{1.52}{1.86}=0.54,\\
\text{LDA:}\quad &\frac23\,\frac{\Delta}{E_g+\Delta}=\frac23\times\frac{0.34}{0.64}=0.35 .
\end{align}
The factor $2/3$ is the prefactor that scaling could not supply. The other factor measures the distance from the limiting case, and it is the smaller one for the LDA gap, which sits in the crossover.

The correction grows by a factor of 14.7, not 23. This lies between the gap ratio, 5.07, and its square, 25.7, in accord with Eq.~\eqref{eq:slope}: the local power is $-1.82$ at the larger gap and $-1.47$ at the smaller. The much larger ratio of the g factors themselves has a second cause. At the quasiparticle gap, $g_0$ and the correction nearly cancel; at the LDA gap they do not.

A linear correction cannot bridge the two gaps. Starting from the quasiparticle value, it predicts
\[
g\approx-0.32+2.78\times(0.30-1.52)=-3.7
\]
at the LDA gap, where Eq.~\eqref{eq:roth} gives $-32.2$.

\section{Validity and the real material}

Holding $E_P$ fixed isolates the error in the energy denominators, but it is an assumption. A nonlocal self-energy can change the velocity matrix element as well as the gap. A rigid scissors shift shows that the distinction matters. If every conduction level of the LDA Hamiltonian in the field is raised by the same energy, the spin splitting is unchanged and $g$ keeps its LDA value, although the gap is now correct. This holds only if the shift is applied to the levels in the field. A scissors operator built at zero field, with $\mathbf k$ replaced afterwards by the kinetic operator, multiplies each velocity matrix element between valence and conduction states by the ratio of the new to the old transition energy, and so changes $g$, but in the wrong direction: for a shift $S=1.22$ eV the correction becomes $-\frac23E_P\left[(E_g+S)/E_g^2-(E_g+\Delta+S)/(E_g+\Delta)^2\right]$ with the LDA $E_g$, and $g$ goes from $-32$ to about $-237$. Inserting a quasiparticle gap in Eq.~\eqref{eq:roth} is different from both: it assumes a quasiparticle $\mathbf k\cdot\mathbf p$ Hamiltonian with the stated $P$.

For bulk GaAs at low temperature the measured $g$ is roughly $-0.4$ and the mass roughly $0.07\,m_0$. The model values, $-0.32$ and $0.053\,m_0$, are of the right size, whereas the LDA-sized gap gives a $g$ wrong by nearly two orders of magnitude. Part of the remaining difference can come from the next p-like conduction set. Let its doublet and quartet lie $D_7=3.0$ eV and $D_8=3.2$ eV above the conduction edge, with coupling energy $E_P'=6$ eV, all rough values. The same elimination applies with denominators $-D_7$ and $-D_8$, and gives
\begin{equation}
\delta g=-\frac23E_P'\left(\frac1{D_7}-\frac1{D_8}\right)=-0.08,
\end{equation}
so that $g\approx-0.41$. The closeness to experiment is not a validation: raising $E_P$ by 10\% shifts $g$ by $-0.23$, raising $\Delta$ by 10\% shifts it by $-0.19$, and couplings between the valence and upper conduction sets are still missing. A spin-orbit coupling of 0.06 eV between the two sets, defined in the same way as $\Delta$, would shift $g$ by about 0.2, up or down according to its sign. This is more than the $-0.08$ included here.

The band-edge result also needs an orbital energy small beside the gap. At 10 T the lowest Landau level of the eight-band model lies 11 meV above the edge for the quasiparticle gap, and $g$ shifts by $+0.04$. For the LDA gap it lies 41 meV above the edge and the shift is $+8.5$, about a quarter of $|g|$. Scaling the quasiparticle shift linearly to the mean thermal energy at 300 K, 39 meV, suggests a change of about $+0.14$.

Inserting a rough room-temperature gap of 1.42 eV in Eq.~\eqref{eq:roth} would instead move $g$ down to $-0.63$. The measured $g$ of GaAs becomes less negative on warming, so this substitution by itself has the wrong trend. A gap shift caused by phonons need not act on $g$ as a static change of $E_g$ does.

Quantum-well devices break the bulk assumption. If confinement is represented crudely by a gap larger by 0.1 eV, $g$ moves from $-0.32$ to $-0.07$. This indicates the direction and rough size of the change, not the final sign of $g$: placing the same 0.1 eV in motion along the growth axis of the eight-band model, with the field along that axis, gives about $+0.03$. About $0.10$ of this comes from the free-electron Zeeman term of the admixed valence states; without that term the result would be $-0.08$. Strain, penetration into the barriers and the remote-band terms in the valence masses and valence Zeeman coupling are not included in any of these figures; the remote-band terms alone can move the value $+0.03$ by a few hundredths.

\section*{Values computed for the example and the checks}
\begin{verbatim}
g0 = 2.00232
Bohr magneton = 0.05788 meV/T
Delta = 0.34 eV, EP = 29.0 eV
QP: gap = 1.52 eV
QP: Eg*(Eg+Delta) = 2.8272 eV^2
QP: band correction g-g0 = -2.3250
QP: g from Roth formula = -0.3227
QP: g from diagonalization = -0.3227
QP: m*/m0 formula = 0.05286
QP: m*/m0 diagonalization = 0.05286
QP: dg/dEg = 2.780 per eV
QP: local power of correction = -1.817
QP: Zeeman g*muB*B at 1 T = -0.01868 meV
LDA: gap = 0.30 eV
LDA: Eg*(Eg+Delta) = 0.1920 eV^2
LDA: band correction g-g0 = -34.2361
LDA: g from Roth formula = -32.2338
LDA: g from diagonalization = -32.2337
LDA: m*/m0 formula = 0.01241
LDA: m*/m0 diagonalization = 0.01241
LDA: dg/dEg = 167.614 per eV
LDA: local power of correction = -1.469
LDA: Zeeman g*muB*B at 1 T = -1.86581 meV
2*EP*Delta/3 = 6.5733 eV^2
gap ratio QP/LDA = 5.067
correction ratio LDA/QP = 14.725
g ratio LDA/QP = 99.9
g(LDA)-g(QP) = -31.911
g at LDA gap, linear from QP = -3.714
gap where g = 0: 1.6498 eV
zero gap minus QP gap = 130 meV
g at QP gap -0.1 eV = -0.6279
g at QP gap +0.1 eV = -0.0679
gap accuracy for 0.05 in g = 18.0 meV
upper set: D7 = 3.0 eV, D8 = 3.2 eV
upper set: EP' = 6.0 eV
upper set: shift of g = -0.0833
g with upper set, diagonalized = -0.4060
QP: shift of g for EP +10% = -0.2325
QP: shift of g for Delta +10% = -0.1866
QP: orbital energy at 10 T = 10.89 meV
QP: shift of g at 10 T = 0.0397
LDA: orbital energy at 10 T = 41.49 meV
LDA: shift of g at 10 T = 8.5366
mean thermal energy at 300 K = 38.8 meV
QP: thermal-motion shift, estimate = 0.141
g with gap 1.42 eV (300 K) = -0.6279
\end{verbatim}
